Polarization charge at a coherent AlGaN/GaN interface

**Problem**

A thin film of Al(0.25)Ga(0.75)N is grown pseudomorphically on a thick, relaxed GaN layer with the metal-face (0001) orientation. Find the polarization charge bound at the interface, in elementary charges per square centimetre. Use the Bernardini-Fiorentini-Vanderbilt constants of GaN and AlN, and interpolate every material constant linearly in the aluminium fraction x.

That set supplies the spontaneous polarization P_sp and the piezoelectric constants e31 and e33. The basal lattice constant a and the stiffnesses C13 and C33 are further inputs, for which common rounded literature values are adopted:

- GaN: P_sp = −0.029 C/m², e31 = −0.49 C/m², e33 = 0.73 C/m², C13 = 103 GPa, C33 = 405 GPa, a = 3.189 Å
- AlN: P_sp = −0.081 C/m², e31 = −0.60 C/m², e33 = 1.46 C/m², C13 = 108 GPa, C33 = 373 GPa, a = 3.112 Å

The z axis points from the GaN into the film. A negative P_sp therefore means a polarization pointing down, from the film towards the GaN.

**A tempting solution, which is wrong**

The charge per area at the interface is the polarization below it minus the polarization above it. The film is stretched to fit the GaN, so its polarization has a spontaneous and a piezoelectric part:

σ = P_sp(GaN) − P_sp(film) − 2ε(e31 − e33 C13/C33)

Here ε is the basal strain of the film. (This formula is correct; it is derived below.) For pure AlN on GaN the strain is

ε = (3.189 − 3.112)/3.112 = 0.02474

and the bracket is

e31 − e33 C13/C33 = −0.60 − 1.46 × 108/373 = −1.0227 C/m²

The piezoelectric polarization is twice the product of these two numbers, −0.0506 C/m², so that

σ(AlN) = −0.029 + 0.081 + 0.0506 = 0.1026 C/m²

which is 6.40 × 10¹³ elementary charges per cm². At x = 0 film and substrate are the same material and the charge is zero. Since all constants vary linearly with x, a film with one quarter of the aluminium should carry one quarter of the charge:

σ/e = 0.25 × 6.40 × 10¹³ cm⁻² = 1.60 × 10¹³ cm⁻²

**Where the fault lies**

The last step takes the charge to be linear in x because the constants are. The spontaneous part is indeed linear, being a difference of two values of P_sp. The piezoelectric part is not. It is a product of the strain, which grows with x, and of a bracket that describes how strongly the material responds to strain, which also changes with x. A product of two functions that both vary with x is in general not linear, even if each factor is.

Physically, the shortcut gives the alloy a quarter of the strain of AlN, which is nearly right, but also the full piezoelectric response of AlN, which is wrong. A film with 25 percent aluminium responds to strain much more like GaN, and GaN responds more weakly. The constants must first be interpolated to the alloy, and the charge must then be calculated from them.

**The right solution**

*Strain in the plane.* In a pseudomorphic film the basal lattice constant is forced to equal that of the substrate. With ε measured relative to the unstrained alloy,

a(x)(1 + ε) = a(0)

ε = [a(0) − a(x)]/a(x)

The alloy has the smaller lattice constant, so ε is positive and the film is in tension. The GaN is taken as thick enough to remain unstrained.

*Strain along the growth axis.* No force acts on the top surface, so the film is free to change its thickness. For equal strains ε along the two basal directions and a strain ε_z along the axis, without shear, the elastic energy per volume of a hexagonal crystal is

u = ½[C11 ε² + C11 ε² + 2C12 ε² + 4C13 ε ε_z + C33 ε_z²]

u = (C11 + C12)ε² + 2C13 ε ε_z + ½C33 ε_z²

The basal strain is fixed by the substrate. The film chooses ε_z so that u is smallest:

∂u/∂ε_z = 2C13 ε + C33 ε_z = 0

ε_z = −2(C13/C33)ε

The derivative is the axial stress, so the condition says that this stress vanishes. C11 and C12 multiply the fixed strain alone and drop out. Shear strains may be left out because in this geometry no term of the energy couples them linearly to ε or ε_z; they would add positive terms, and the minimum has them at zero. A numerical minimization over all free strain components, repeated with different values of C11, C12 and C44, confirms the result.

*Piezoelectric polarization.* To first order in strain, the axial polarization of a hexagonal crystal changes by e31 for each of the two basal strains and by e33 for the axial strain:

P_pz = e31(ε + ε) + e33 ε_z

Inserting ε_z gives

P_pz = 2e31 ε − 2e33(C13/C33)ε = 2ε(e31 − e33 C13/C33)

Because e31 is negative and e33 positive, both terms in the bracket are negative. Stretching the film in its plane and letting it become thinner both push the polarization further downwards, in the direction of P_sp.

*From polarization to charge.* Write the displacement as D = κE + P, where κ is the permittivity, E the field along z, and P the polarization at zero field. Gauss's law dD/dz = ρ_free then becomes

d(κE)/dz = ρ_free − dP/dz

so −dP/dz acts as a fixed charge density. Its integral from the GaN to the film is

σ = −(P_film − P_GaN) = P_GaN − P_film

The integral depends on the two end values alone. If the composition changes gradually over a few atomic layers, the charge is spread over those layers, but its total per area is the same.

The sign can be checked by counting charges. Let each cell of height h contain a sheet of charge −q per area and, a distance d above it, a sheet +q. Its polarization is P = qd/h. Now cut the stack by a horizontal plane and ask for the net charge below. If the plane falls between the two sheets of a cell, which happens for a fraction d/h of its positions, the charge below is −q; otherwise it is zero, apart from whole cells, which are neutral. The average over positions is −qd/h = −P. The charge between a plane in the GaN and a plane in the film is therefore

(−P_film) − (−P_GaN) = P_GaN − P_film

in agreement with Gauss's law. An explicit sum over such a stack, with the polarizations of this problem, gives 0.02220 C/m², for an abrupt and for a graded interface alike within the tolerance of the test.

*The formula.* The unstrained GaN has P_GaN = P_sp(0), and the film has P_film = P_sp(x) + P_pz. Hence

σ = P_sp(0) − P_sp(x) − 2ε(e31 − e33 C13/C33)

with all constants in the last term taken at the composition x of the film.

**Numbers**

Each constant of the alloy is 0.75 times the GaN value plus 0.25 times the AlN value:

P_sp = 0.75(−0.029) + 0.25(−0.081) = −0.0420 C/m²

e31 = 0.75(−0.49) + 0.25(−0.60) = −0.5175 C/m²

e33 = 0.75(0.73) + 0.25(1.46) = 0.9125 C/m²

C13 = 0.75(103) + 0.25(108) = 104.25 GPa

C33 = 0.75(405) + 0.25(373) = 397 GPa

a = 0.75(3.189) + 0.25(3.112) = 3.16975 Å

The strains are

ε = (3.189 − 3.16975)/3.16975 = 0.006073

ε_z = −2 × (104.25/397) × 0.006073 = −0.003189

The film is stretched by 0.6 percent in the plane and is thinner by 0.3 percent. The response to strain is

e31 − e33 C13/C33 = −0.5175 − 0.9125 × 0.2626 = −0.7571 C/m²

and the piezoelectric polarization is

P_pz = 2 × 0.006073 × (−0.7571) = −0.0092 C/m²

The charge follows:

σ = −0.0290 + 0.0420 + 0.0092 = 0.0222 C/m²

Dividing by e = 1.602 × 10⁻¹⁹ C and by 10⁴ cm² per m² gives

σ/e = 1.39 × 10¹³ cm⁻² ≈ 1.4 × 10¹³ cm⁻²

The spontaneous difference contributes 0.0130 C/m² and the strain 0.0092 C/m², or 41 percent of the total.

**How large the error of the shortcut is**

The shortcut gives 1.60 × 10¹³ cm⁻², which is 16 percent above the right result. The whole excess sits in the piezoelectric part. A quarter of the AlN value is 0.0506/4 = 0.0127 C/m², in place of 0.0092 C/m². The ratio of the two splits into its causes:

(0.02474/4)/0.006073 = 1.02 from the strain

1.0227/0.7571 = 1.35 from the piezoelectric response

The strain is thus almost linear in x, and the response of the wrong material causes nearly all of the error.

One might hope that the shortcut improves for dilute alloys, where everything is small. It does not. As x tends to zero, ε tends to x(3.189 − 3.112)/3.189 = 0.02415x, and the bracket tends to its GaN value, −0.49 − 0.73 × 103/405 = −0.6757 C/m². The charge then becomes

σ → x[0.052 + 2 × 0.02415 × 0.6757] C/m² = 0.0846x C/m²

whereas the shortcut gives 0.1026x C/m². Its relative error approaches 21 percent. The absolute error vanishes, but the slope is wrong, because a straight line drawn between the end points of a curve is not its tangent.

**Relaxed films and reversed polarity**

If the film is thick enough to form misfit dislocations, part of the strain is lost. Let a fraction R of it be relaxed, so that ε is replaced by (1 − R)ε. The piezoelectric part is proportional to ε at fixed composition, and therefore

σ = 0.0130 + (1 − R) × 0.0092 C/m²

In this bookkeeping a fully relaxed film, R = 1, keeps the spontaneous part, 8.1 × 10¹² cm⁻². For R > 0 this is not a prediction for a real interface. The tabulated P_sp are measured from a reference structure whose own polarization is k e/A, with A the basal cell area, e/A = 1.82 C/m² for GaN, and k = 3/4 up to a whole number. At a coherent interface both sides have the same A and this term cancels. At a relaxed one it does not. At R = 1 it turns 0.0130 C/m² into −0.0036 C/m² for k = 3/4, or into 0.0185 C/m² for k = −1/4. The charge of a relaxed interface therefore depends on the charge carried by the dislocations, which this estimate leaves out.

If the crystal is turned over, so that growth proceeds on the nitrogen face, its polar axis points the other way relative to z. Every polarization along z changes sign, the spontaneous and the piezoelectric part alike, while the strains stay as they are. The interface charge becomes −0.0222 C/m².

**What the charge means**

A positive fixed charge attracts electrons, and on the metal face they can collect in the GaN next to the interface. Their density n is not simply σ/e. Suppose that the field vanishes deep in the GaN and that the electrons and σ are the only charges between that depth and the film. Integrating Gauss's law up to a point in the film, where the field is E_film and the permittivity κ, gives

κE_film = σ − en

n = (σ − κE_film)/e

The electron density equals σ/e if there is no field in the film. When a field remains that points towards the surface, the density is lower. How large this field is depends on the film thickness and on the surface, about which the problem says nothing.

The definition of P at zero field also matters for the elastic step. In a field, the condition of zero axial stress reads

2C13 ε + C33 ε_z − e33 E = 0

which adds e33 E/C33 to ε_z and hence (e33²/C33)E to the polarization. This term is proportional to E, so it belongs in κE and not in σ. The permittivity used with this σ must accordingly be the one of a film that is clamped in its plane and free along z.

**How far the number can be trusted**

The elastic constants enter through the ratio C13/C33. Lowering or raising this ratio by 10 percent gives 1.37 × 10¹³ or 1.40 × 10¹³ cm⁻². The effect is small because the ratio affects one of the two terms in the bracket, and the bracket affects one of the two parts of σ.

A subtler point is the definition of e31. Polarization is dipole moment per volume. Take a cell of basal area A and height c, with a charge q displaced by a fixed fraction s of the height. Then

P = q s c/(A c) = q s/A

If the cell is stretched in its plane, A becomes A(1 + ε)², and to first order P changes by −2εP, although no charge has moved relative to the cell. The so-called improper constant e31 includes this change of P; the proper one leaves it out. The charge σ is a difference of actual polarizations, so the improper constant is the one required, and the tabulated e31 has been read in this sense. If it were the proper constant, the term −2εP_sp would have to be added to the film polarization. Since P_sp is negative, this term is positive, and it lowers σ/e by 3.2 × 10¹¹ cm⁻², to 1.35 × 10¹³ cm⁻². The rounded answer remains 1.4 × 10¹³ cm⁻².

These variations do not amount to a full error estimate. The linear interpolation leaves out any bowing of the constants with composition, and the piezoelectric response is cut off at first order in strain. Bowing is not a small effect. A term b x(1 − x) added to P_sp lowers σ by the same amount. A value b = 0.003 C/m² is enough to change the rounded answer, and b = 0.021 C/m², of the size reported for this alloy, gives 1.14 × 10¹³ cm⁻², 18 percent lower, a shift larger than the error of the shortcut. The polarization of the reference structure in which P_sp is defined cancels for the coherent film, because both sides have the same cell area. The result is the value of this model with these constants, and its two digits are not a claim of accuracy for a real film. The unrounded values are listed in the numerical output.

Computed results

```
Al fraction x = 0.25
Inputs and interpolated constants: GaN, AlN, alloy
  Psp: -0.029, -0.081, -0.0420 C/m^2
  e31: -0.49, -0.6, -0.5175 C/m^2
  e33: 0.73, 1.46, 0.9125 C/m^2
  C13: 103, 108, 104.2500 GPa
  C33: 405, 373, 397.0000 GPa
  a: 3.189, 3.112, 3.16975 angstrom
elementary charge = 1.602177e-19 C
C13/C33 of alloy = 0.2626
basal strain eps = 0.006073
normal strain eps_z = -0.003189
e31 - e33*C13/C33 = -0.7571 C/m^2
piezoelectric polarization of film = -0.00920 C/m^2
total polarization of film = -0.05120 C/m^2
spontaneous part of sigma = 0.01300 C/m^2
piezoelectric part of sigma = 0.00920 C/m^2
piezoelectric share of sigma = 41.4 percent
interface charge sigma = 0.02220 C/m^2
interface charge sigma/e = 1.385e+13 cm^-2
sigma counted from charged sheets = 0.02220 C/m^2
sigma counted, reversed polarity = -0.02220 C/m^2
relaxed film, sigma/e = 8.114e+12 cm^-2
coherent AlN on GaN, sigma/e = 6.404e+13 cm^-2
x times the AlN value = 1.601e+13 cm^-2
excess of that over sigma/e = 15.6 percent
C13/C33 lowered by 10 percent: 1.367e+13 cm^-2
C13/C33 raised by 10 percent: 1.404e+13 cm^-2
size of e31 convention shift = 3.18e+11 cm^-2
sigma/e if tabulated e31 is proper = 1.354e+13 cm^-2
```
